# Counting the singlets of six electrons in six orbitals: test program

```python
# Result under test: n orbitals and N electrons give
#   D(n,N,S) = (2S+1)/(n+1) * C(n+1, N/2-S) * C(n+1, N/2+S+1)
# configuration-state functions (CSFs) of spin S for one value of M,
# hence 175 singlets for n = N = 6.
# Independent road: explicit second-quantized matrices on determinants.
# S+ is the spin raising operator; its null space in the sector M holds
# exactly the states with S = M. E_pq is the spin-summed excitation operator.
# Example: CH2 with the full-valence active space of 6 electrons, 6 orbitals.
from fractions import Fraction
from itertools import combinations
from math import comb, sqrt, sin, cos, radians
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import null_space
from pyscf import gto, scf, mcscf, fci, symm

HARTREE_EV = constants.physical_constants["Hartree energy in eV"][0]


def choose(n, k):
    return comb(n, k) if 0 <= k <= n else 0


def csf_count(n, n_alpha, n_beta):
    """Closed formula; n_alpha - n_beta = 2S."""
    value = Fraction((n_alpha - n_beta + 1) * choose(n + 1, n_beta)
                     * choose(n + 1, n_alpha + 1), n + 1)
    assert value.denominator == 1
    return int(value)


def weyl_product(weights):
    value = Fraction(1)
    for i, j in combinations(range(len(weights)), 2):
        value *= Fraction(weights[i] - weights[j] + j - i, j - i)
    return value


def determinants(n, n_alpha, n_beta):
    """Bits 0..n-1: alpha orbitals; bits n..2n-1: beta orbitals."""
    def strings(k):
        if k < 0 or k > n:
            return []
        return sorted(sum(1 << p for p in c)
                      for c in combinations(range(n), k))
    return [a | (b << n) for a in strings(n_alpha) for b in strings(n_beta)]


def one_body(rows, cols, pairs):
    """Matrix of the sum of a+_r a_s over the given pairs (r, s)."""
    place = {d: i for i, d in enumerate(rows)}
    matrix = np.zeros((len(rows), len(cols)))
    for j, det in enumerate(cols):
        for r, s in pairs:
            if not (det >> s) & 1:
                continue
            rest = det ^ (1 << s)
            if (rest >> r) & 1:
                continue
            swaps = ((det & ((1 << s) - 1)).bit_count()
                     + (rest & ((1 << r) - 1)).bit_count())
            matrix[place[rest | (1 << r)], j] += (-1) ** swaps
    return matrix


def raising(n, rows, cols):
    return one_body(rows, cols, [(p, n + p) for p in range(n)])


def nullity(matrix):
    if matrix.shape[1] == 0:
        return 0
    if matrix.shape[0] == 0:
        return matrix.shape[1]
    return matrix.shape[1] - int(np.linalg.matrix_rank(matrix))


# ---- general formula against explicit null spaces, all cases up to n = 5
cases = 0
for n in range(1, 6):
    for na in range(n + 1):
        for nb in range(na + 1):
            low = determinants(n, na, nb)
            high = determinants(n, na + 1, nb - 1)
            found = nullity(raising(n, high, low))
            shape = [2] * nb + [1] * (na - nb) + [0] * (n - na)
            difference = (choose(n, na) * choose(n, nb)
                          - choose(n, na + 1) * choose(n, nb - 1))
            assert found == csf_count(n, na, nb)
            assert found == weyl_product(shape)
            assert found == difference
            cases += 1

# ---- six electrons in six orbitals
n = 6
det0 = determinants(n, 3, 3)
det1 = determinants(n, 4, 2)
s_plus = raising(n, det1, det0)
rank = int(np.linalg.matrix_rank(s_plus))
singlets = null_space(s_plus)
n_singlet = singlets.shape[1]
assert rank == len(det1)
assert n_singlet == csf_count(6, 3, 3) == weyl_product([2, 2, 2, 0, 0, 0])
assert n_singlet == 175
row_factors = [Fraction((n - i + 1) * (n - i + 2), (4 - i) * (5 - i))
               for i in (1, 2, 3)]
for i, factor in enumerate(row_factors, start=1):
    direct = Fraction(1)
    for j in range(4, 7):
        direct *= Fraction(2 + j - i, j - i)
    assert direct == factor
assert row_factors[0] * row_factors[1] * row_factors[2] == n_singlet

# semistandard two-column tableaux, counted one by one
triples = list(combinations(range(6), 3))
tableaux = sum(all(x <= y for x, y in zip(left, right))
               for left in triples for right in triples)
assert tableaux == n_singlet

# all spins from the eigenvalues S(S+1) of S^2 = S- S+ at M = 0
s2_values = np.linalg.eigvalsh(s_plus.T @ s_plus)
spin_counts = []
for spin in range(4):
    number = int(np.sum(abs(s2_values - spin * (spin + 1)) < 1e-8))
    assert number == csf_count(6, 3 + spin, 3 - spin)
    spin_counts.append(number)
assert sum(spin_counts) == len(det0)
total_states = sum((2 * s + 1) * c for s, c in enumerate(spin_counts))
assert total_states == comb(12, 6)

# E_pq keeps spin, and the singlets hold one highest-weight vector only
raised = []
for p in range(n - 1):
    pairs = [(p, p + 1), (n + p, n + p + 1)]
    e0 = one_body(det0, det0, pairs)
    e1 = one_body(det1, det1, pairs)
    assert np.allclose(s_plus @ e0, e1 @ s_plus)
    raised.append(e0 @ singlets)
top = null_space(np.vstack(raised))
n_top = top.shape[1]
assert n_top == 1
closed_shell = det0.index(0b111 | (0b111 << n))
assert abs(abs((singlets @ top)[closed_shell, 0]) - 1) < 1e-8

# singlets sorted by the number of singly occupied orbitals
open_shells = np.array([((d & 63) ^ (d >> n)).bit_count() for d in det0])
open_table = []
for o in (0, 2, 4, 6):
    occupations = comb(n, o) * comb(n - o, (6 - o) // 2)
    couplings = choose(o, o // 2) - choose(o, o // 2 - 1)
    found = nullity(s_plus[:, open_shells == o])
    assert found == occupations * couplings
    open_table.append((o, occupations, couplings, found))
assert sum(row[3] for row in open_table) == n_singlet

# ---- methylene
BOND = 1.10          # angstrom, round choice
ANGLE = 130.0        # degrees, round choice
BENT_ANGLE = 100.0   # degrees, second round choice for the singlet
GAS_T = 2000.0       # K, rough hot-filament gas temperature


def methylene(angle, basis):
    half = radians(angle / 2)
    y, z = BOND * sin(half), BOND * cos(half)
    mol = gto.M(atom=[["C", (0, 0, 0)], ["H", (0, y, z)], ["H", (0, -y, z)]],
                basis=basis, spin=2, symmetry=True, verbose=0)
    assert mol.groupname == "C2v"
    mf = scf.ROHF(mol)
    mf.conv_tol = 1e-11
    mf.kernel()
    assert mf.converged
    return mol, mf


def plane_irreps(mol):
    """Names of the out-of-plane and in-plane B irreps, by their size."""
    size = {name: orb.shape[1]
            for name, orb in zip(mol.irrep_name, mol.symm_orb)}
    return sorted(("B1", "B2"), key=lambda name: size[name])


def valence_casscf(mol, mf, triplet):
    out_name, in_name = plane_irreps(mol)
    mo = np.array(mf.mo_coeff)
    labels = list(symm.label_orb_symm(mol, mol.irrep_name, mol.symm_orb, mo))

    def where(name):
        return [i for i, label in enumerate(labels) if label == name]
    chosen = (where("A1")[:4] + where(out_name)[:1] + where(in_name)[:2])
    order = chosen + [i for i in range(len(labels)) if i not in chosen]
    mc = mcscf.CASSCF(mf, 6, (4, 2) if triplet else (3, 3))
    mc.fcisolver.wfnsym = out_name if triplet else "A1"
    mc.conv_tol = 1e-9
    mc.max_cycle_macro = 100
    mc.kernel(mo[:, order])
    assert mc.converged
    spin_square = fci.spin_op.spin_square(mc.ci, 6, mc.nelecas)[0]
    assert abs(spin_square - (2 if triplet else 0)) < 1e-4
    return mc


mol, mf = methylene(ANGLE, "6-31g")
out_name, in_name = plane_irreps(mol)
cas_t = valence_casscf(mol, mf, True)
cas_s = valence_casscf(mol, mf, False)
gap_cas = (cas_s.e_tot - cas_t.e_tot) * HARTREE_EV

# the full 400 x 400 active-space Hamiltonian and its singlet block
h1, e_core = cas_s.get_h1eff()
h2 = np.asarray(cas_s.get_h2eff())
absorbed = fci.direct_spin1.absorb_h1e(np.asarray(h1), h2, 6, (3, 3), 0.5)
ham = np.zeros((400, 400))
for k in range(400):
    unit = np.zeros(400)
    unit[k] = 1.0
    ham[:, k] = fci.direct_spin1.contract_2e(
        absorbed, unit.reshape(20, 20), 6, (3, 3)).ravel()
assert np.allclose(ham, ham.T, atol=1e-9)
leak = np.max(abs(s_plus @ ham @ singlets))
assert leak < 1e-8
e_block = np.linalg.eigvalsh(singlets.T @ ham @ singlets)[0] + e_core
assert abs(e_block - cas_s.e_tot) < 1e-6

# point-group symmetry divides the singlets
active = np.array(cas_s.mo_coeff)[:, 1:7]
orbital_ids = [int(x) for x in symm.label_orb_symm(
    mol, mol.irrep_id, mol.symm_orb, active)]


def irrep_of(det):
    value = 0
    for p in range(n):
        for bit in (p, n + p):
            if (det >> bit) & 1:
                value ^= orbital_ids[p]
    return value


ids0 = np.array([irrep_of(d) for d in det0])
ids1 = np.array([irrep_of(d) for d in det1])
assert np.max(abs(ham[ids0[:, None] != ids0[None, :]])) < 1e-8
irrep_counts = {}
for ir in range(4):
    number = nullity(s_plus[:, ids0 == ir])
    assert number == np.sum(ids0 == ir) - np.sum(ids1 == ir)
    irrep_counts[symm.irrep_id2name("C2v", ir)] = number
assert sum(irrep_counts.values()) == n_singlet
sym_basis = null_space(s_plus[:, ids0 == 0])
sym_ham = ham[np.ix_(ids0 == 0, ids0 == 0)]
e_sym = np.linalg.eigvalsh(sym_basis.T @ sym_ham @ sym_basis)[0] + e_core
assert abs(e_sym - cas_s.e_tot) < 1e-6


# ---- effects outside the model
def frozen_core_fci(mc, wfnsym):
    n_orb = mc.mo_coeff.shape[1] - 1
    full = mcscf.CASCI(mf, n_orb, mc.nelecas)
    full.fcisolver.wfnsym = wfnsym
    full.kernel(mc.mo_coeff)
    assert np.all(full.fcisolver.converged)
    assert full.e_tot < mc.e_tot
    return full.e_tot, n_orb


fci_t, n_large = frozen_core_fci(cas_t, out_name)
fci_s, _ = frozen_core_fci(cas_s, "A1")
gap_fci = (fci_s - fci_t) * HARTREE_EV

mol_tz, mf_tz = methylene(ANGLE, "cc-pvtz")
gap_tz = (valence_casscf(mol_tz, mf_tz, False).e_tot
          - valence_casscf(mol_tz, mf_tz, True).e_tot) * HARTREE_EV

mol_b, mf_b = methylene(BENT_ANGLE, "6-31g")
bent_s = valence_casscf(mol_b, mf_b, False).e_tot
relaxation = (cas_s.e_tot - bent_s) * HARTREE_EV

# spin-orbit integral checked on one Gaussian p shell by radial quadrature
probe = gto.M(atom="H 0 0 0", basis={"H": [[1, [1.0, 1.0]]]}, spin=1,
              verbose=0)
with probe.with_rinv_origin((0, 0, 0)):
    probe_value = abs(probe.intor("int1e_prinvxp", comp=3)[2][0, 1])
inverse_cube = (quad(lambda r: r * np.exp(-2 * r * r), 0, 12)[0]
                / quad(lambda r: r**4 * np.exp(-2 * r * r), 0, 12)[0])
assert abs(probe_value - inverse_cube) < 1e-6

# spin factor between the singlet a^2 and the M = 0 triplet of a and b
two = determinants(2, 1, 1)
triplet0 = raising(2, determinants(2, 2, 0), two)[0]
triplet0 = triplet0 / np.linalg.norm(triplet0)
spin_z_move = 0.5 * (one_body(two, two, [(0, 1)])
                     - one_body(two, two, [(2, 3)]))
spin_factor = abs((spin_z_move @ triplet0)[two.index(0b0101)])
assert abs(spin_factor - 1 / sqrt(2)) < 1e-12

with mol.with_rinv_origin(mol.atom_coord(0)):
    so_ao = mol.intor("int1e_prinvxp", comp=3)
so_mo = np.einsum("pi,xpq,qj->xij", active, so_ao, active)
so_orbital = np.max(abs(so_mo))
so_ev = (constants.fine_structure**2 / 2 * mol.atom_charge(0)
         * so_orbital * spin_factor * HARTREE_EV)
thermal = constants.k * GAS_T / constants.e

# ---- output
print("general formula: cases tested up to n = 5:", cases)
print("determinants with M = 0:", len(det0))
print("determinants with M = 1:", len(det1))
print("rank of S+ from M = 0 to M = 1:", rank)
print("Weyl row factors:", ", ".join(str(f) for f in row_factors))
print("singlet CSFs, 6 electrons in 6 orbitals:", n_singlet)
print("two-column tableaux counted one by one:", tableaux)
print("highest-weight vectors among the singlets:", n_top)
for s, c in enumerate(spin_counts):
    print(f"CSFs with S = {s}: {c}")
print("all states, sum of (2S+1) D:", total_states)
for o, occ, cpl, num in open_table:
    print(f"open shells {o}: {occ} occupations x {cpl} couplings = {num}")
print(f"CH2 bond: {BOND:.2f} angstrom; angle: {ANGLE:.0f} degrees")
print("out-of-plane irrep:", out_name, "; in-plane B irrep:", in_name)
for name, number in irrep_counts.items():
    print(f"singlet CSFs of symmetry {name}: {number}")
print(f"CASSCF(6,6)/6-31G triplet energy: {cas_t.e_tot:.6f} hartree")
print(f"CASSCF(6,6)/6-31G singlet energy: {cas_s.e_tot:.6f} hartree")
print(f"lowest root of the 175 x 175 block: {e_block:.6f} hartree")
print(f"lowest root of the A1 singlet block: {e_sym:.6f} hartree")
print(f"singlet-triplet gap, CASSCF/6-31G: {gap_cas:.3f} eV")
print(f"same gap, frozen-core full CI/6-31G: {gap_fci:.3f} eV")
print(f"same gap, CASSCF/cc-pVTZ: {gap_tz:.3f} eV")
print(f"correlation outside the space, triplet: "
      f"{(cas_t.e_tot - fci_t) * HARTREE_EV:.3f} eV")
print(f"correlation outside the space, singlet: "
      f"{(cas_s.e_tot - fci_s) * HARTREE_EV:.3f} eV")
print("orbitals in the frozen-core full CI:", n_large)
print("singlet CSFs in that full CI:", csf_count(n_large, 3, 3))
print(f"singlet energy drop, {ANGLE:.0f} to {BENT_ANGLE:.0f} degrees: "
      f"{relaxation:.3f} eV")
print(f"largest <a|l/r^3|b> in these active orbitals: {so_orbital:.3f} bohr^-3")
print(f"spin-orbit scale from one orbital pair, bare nucleus: {so_ev * 1000:.2f} meV")
print(f"thermal energy kT at {GAS_T:.0f} K: {thermal:.3f} eV")
print("finished without a failed check")
```

Printed output:

```
general formula: cases tested up to n = 5: 55
determinants with M = 0: 400
determinants with M = 1: 225
rank of S+ from M = 0 to M = 1: 225
Weyl row factors: 7/2, 5, 10
singlet CSFs, 6 electrons in 6 orbitals: 175
two-column tableaux counted one by one: 175
highest-weight vectors among the singlets: 1
CSFs with S = 0: 175
CSFs with S = 1: 189
CSFs with S = 2: 35
CSFs with S = 3: 1
all states, sum of (2S+1) D: 924
open shells 0: 20 occupations x 1 couplings = 20
open shells 2: 90 occupations x 1 couplings = 90
open shells 4: 30 occupations x 2 couplings = 60
open shells 6: 1 occupations x 5 couplings = 5
CH2 bond: 1.10 angstrom; angle: 130 degrees
out-of-plane irrep: B1 ; in-plane B irrep: B2
singlet CSFs of symmetry A1: 56
singlet CSFs of symmetry A2: 36
singlet CSFs of symmetry B1: 39
singlet CSFs of symmetry B2: 44
CASSCF(6,6)/6-31G triplet energy: -38.947792 hartree
CASSCF(6,6)/6-31G singlet energy: -38.894775 hartree
lowest root of the 175 x 175 block: -38.894775 hartree
lowest root of the A1 singlet block: -38.894775 hartree
singlet-triplet gap, CASSCF/6-31G: 1.443 eV
same gap, frozen-core full CI/6-31G: 1.384 eV
same gap, CASSCF/cc-pVTZ: 0.929 eV
correlation outside the space, triplet: 0.879 eV
correlation outside the space, singlet: 0.938 eV
orbitals in the frozen-core full CI: 12
singlet CSFs in that full CI: 15730
singlet energy drop, 130 to 100 degrees: 0.401 eV
largest <a|l/r^3|b> in these active orbitals: 1.857 bohr^-3
spin-orbit scale from one orbital pair, bare nucleus: 5.71 meV
thermal energy kT at 2000 K: 0.172 eV
finished without a failed check
```
